**Excitonic instability before band closure: numerical tests and example**

The program tests that a semiconductor with indirect gap $E_g$ is unstable once $E_g<E_b=\mu/(2\varepsilon^2)$, where $\mu$ is the reduced mass, $\varepsilon$ the dielectric constant and $a=\varepsilon/\mu$ the exciton radius. On a four-site, two-band ring it asserts that many-body diagonalization agrees with the electron–hole pair equation, that the pair carries the wave vector between the band edges, and that conduction electrons appear with the gap 1% below the binding energy. Random stability matrices confirm that pair-creating terms do not raise the lowest eigenvalue. The nonlinear pair state is asserted to follow the onset laws for density and energy within 3%; the printed slopes are 0.03675 (numerical) and 0.03673 (formula). For the rough example parameters the output gives $E_b=0.055$ eV, an instability at 0.68 GPa and band closure at 1.18 GPa. It also sizes lattice screening, mass anisotropy, weak screening inside one cell, thermal carriers and the electron–hole liquid. For weak screening inside one cell the program gives only a first-order shift, 0.062 eV, which is not a usable estimate of the added binding: with no screening inside the cell sphere, the same potential holds a state of atomic size bound by about 6.9 eV, so perturbation theory fails and effective masses lose their meaning. The ring-sum estimate places a transition to the liquid earlier, at 0.41 GPa.

## Verification by program

```python
# Result under test: a filled-valence semiconductor with indirect gap E_g is
# unstable to exciton formation once E_g < E_b = mu/(2 eps^2), before E_g = 0.
# In mean field (one electron and one hole species) the exciton density starts as
#   n = 3 (E_b - E_g) / (26 pi E_b a^3),  energy density = -3 (E_b-E_g)^2/(52 pi E_b a^3)
# mu: reduced mass, eps: dielectric constant, a = eps/mu: exciton radius.
# "Exciton units": energy in E_b, length in a.
import numpy as np
from scipy.constants import physical_constants as pc
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar

HARTREE = pc['Hartree energy in eV'][0]
BOHR = pc['Bohr radius'][0] * 1e10
KB = pc['Boltzmann constant in eV/K'][0]
pi = np.pi

# ---------- exact many-body test on a ring with two orbitals per site ----------
L, t_c, t_v = 4, 0.3, 0.2
W_distance = np.array([2.0, 1.0, 0.6, 1.0])
W = np.array([[W_distance[(i - j) % L] for j in range(L)] for i in range(L)])


def fermion(j, modes):
    op = np.eye(1)
    for m in range(modes):
        if m < j:
            factor = np.diag([1.0, -1.0])
        elif m == j:
            factor = np.array([[0.0, 1.0], [0.0, 0.0]])
        else:
            factor = np.eye(2)
        op = np.kron(op, factor)
    return op


ops = [fermion(j, 2 * L) for j in range(2 * L)]
c, v = ops[:L], ops[L:]
dim = 2 ** (2 * L)
H_ring = np.zeros((dim, dim))
for i in range(L):
    j = (i + 1) % L
    for amp, band in ((t_c, c), (t_v, v)):
        hop = amp * band[i].T @ band[j]
        H_ring += hop + hop.T
charge = [c[i].T @ c[i] + v[i].T @ v[i] - np.eye(dim) for i in range(L)]
for i in range(L):
    for j in range(L):
        H_ring += 0.5 * W[i, j] * charge[i] @ charge[j]
N_c = np.rint(np.diag(sum(x.T @ x for x in c))).astype(int)
N_v = np.rint(np.diag(sum(x.T @ x for x in v))).astype(int)


def sector_energy(nc, nv):
    idx = np.where((N_c == nc) & (N_v == nv))[0]
    return np.linalg.eigvalsh(H_ring[np.ix_(idx, idx)])[0]


E_filled = sector_energy(0, L)
ring_gap = sector_energy(1, L) + sector_energy(0, L - 1) - 2 * E_filled
ring_pair = sector_energy(1, L - 1) - E_filled
ring_binding = ring_gap - ring_pair
# electron-hole pair equation for the same ring
shift = np.roll(np.eye(L), 1, axis=0)
neighbour = shift + shift.T
pair_H = (np.diag((W[0, 0] - W).ravel()) + t_c * np.kron(neighbour, np.eye(L))
          - t_v * np.kron(np.eye(L), neighbour))
pair_levels, pair_states = np.linalg.eigh(pair_H)
assert abs(pair_levels[0] - ring_pair) < 1e-9
assert abs(ring_gap - (W[0, 0] - 2 * t_c - 2 * t_v)) < 1e-9
pair_translation = pair_states[:, 0] @ np.kron(shift, shift) @ pair_states[:, 0]
assert abs(pair_translation + 1) < 1e-9      # pair carries the wave vector pi
# gap still open but one percent below the binding energy
level_shift = 0.99 * ring_binding - ring_gap
neutral = np.where(N_c + N_v == L)[0]
H_neutral = H_ring[np.ix_(neutral, neutral)] + np.diag(level_shift * N_c[neutral])
en, st = np.linalg.eigh(H_neutral)
ring_occupation = st[:, 0] ** 2 @ N_c[neutral]
assert ring_binding > 0 and en[0] < E_filled and ring_occupation > 0.99

# ---------- pair-creating terms cannot delay the instability ----------
rng = np.random.default_rng(3)
for trial in range(200):
    A = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
    A = A + A.conj().T
    B = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
    B = rng.uniform(0, 1) * (B + B.T)
    M = np.block([[A, B], [B.conj(), A.conj()]])
    assert np.linalg.eigvalsh(M)[0] <= np.linalg.eigvalsh(A)[0] + 1e-10

# ---------- exciton level in momentum space (exciton units) ----------
x, wx = np.polynomial.legendre.leggauss(160)
k = (1 + x) / (1 - x)
dk = 2 * wx / (1 - x) ** 2
ki, kj = k[:, None], k[None, :]
log_kernel = np.log((ki + kj) / (np.abs(ki - kj) + np.eye(k.size)))
np.fill_diagonal(log_kernel, 0.0)
K = (2 / pi) * dk[None, :] * kj / ki * log_kernel
# logarithmic singularity removed by subtracting a function of known integral 2k
subtraction = (K * 4 * ki ** 4 / (ki ** 2 + kj ** 2) ** 2).sum(axis=1)
K[np.diag_indices(k.size)] = 2 * k - subtraction
scale = np.sqrt(dk) * k
sym = K * scale[:, None] / scale[None, :]
binding_k = -np.linalg.eigvalsh(np.diag(k ** 2) - 0.5 * (sym + sym.T))[0]
assert abs(binding_k - 1) < 3e-3


# ---------- exciton level in real space, with optional screening length ----------
def binding_screened(length):
    h = 0.02
    r = h * np.arange(1, 3000)
    diag = 2 / h ** 2 - 2 / r * np.exp(-r / length)
    off = -np.ones(r.size - 1) / h ** 2
    e = eigh_tridiagonal(diag, off, eigvals_only=True, select='i',
                         select_range=(0, 0))[0]
    return max(0.0, -e)


binding_r = binding_screened(1e9)
assert abs(binding_r - 1) < 1e-3


# ---------- full nonlinear pair state ----------
def condensate(gap):
    phi = 0.8 * np.sqrt(pi) / (1 + k ** 2) ** 2
    v2, uv = phi ** 2 / (1 + phi ** 2), phi / (1 + phi ** 2)
    weight = dk * k ** 2 / (2 * pi ** 2)
    density = weight @ v2
    for step in range(8000):
        X = k ** 2 + gap - 2 * K @ v2
        D = 2 * K @ uv
        E = np.hypot(X, D)
        v2, uv = D ** 2 / (2 * E * (E + X)), D / (2 * E)
        old, density = density, weight @ v2
        if abs(density - old) < 1e-13:
            break
    energy = weight @ ((k ** 2 + gap) * v2 - v2 * (K @ v2) - uv * (K @ uv))
    return density, energy, E


assert condensate(1.02 * binding_k)[0] < 1e-8      # no excitons above threshold
d1, d2 = 0.02, 0.04
n1, e1, _ = condensate(binding_k - d1)
n2, e2, _ = condensate(binding_k - d2)
slope_numeric = 2 * n1 / d1 - n2 / d2
slope_formula = 3 / (26 * pi)
curv_numeric = 2 * e1 / d1 ** 2 - e2 / d2 ** 2
curv_formula = -3 / (52 * pi)
assert abs(slope_numeric / slope_formula - 1) < 0.03
assert abs(curv_numeric / curv_formula - 1) < 0.03

# ---------- worked example: rough round values, Tm(Se,Te) regime ----------
m_e, m_h, eps, valleys = 1.0, 10.0, 15.0, 3
gap_0, gap_slope = 0.13, 0.11            # eV, eV/GPa
lattice, eps_static, mass_ratio = 6.3, 25.0, 3.0
mu = 1 / (1 / m_e + 1 / m_h)
E_b = mu / (2 * eps ** 2) * HARTREE
a_bohr = eps / mu
a = a_bohr * BOHR
P_0 = gap_0 / gap_slope
P_c = (gap_0 - E_b) / gap_slope
assert 0 < P_c < P_0


def pressure_at(gap):
    return (gap_0 - gap) / gap_slope


print(f"ring: gap {ring_gap:.4f}, pair level {ring_pair:.4f}, binding {ring_binding:.4f} (model units)")
print(f"ring at gap = 0.99 binding: conduction electrons {ring_occupation:.3f}")
print(f"ring pair translation factor {pair_translation:.3f}")
print(f"exciton binding / E_b: k space {binding_k:.5f}, real space {binding_r:.5f}")
print(f"density slope n a^3/(1-E_g/E_b): numeric {slope_numeric:.5f}, formula {slope_formula:.5f}")
print(f"energy coefficient: numeric {curv_numeric:.5f}, formula {curv_formula:.5f}")
print(f"inputs: m_e {m_e}, m_h {m_h} (electron masses), eps {eps}, valleys {valleys}")
print(f"inputs: gap {gap_0} eV at P=0, closing rate {gap_slope} eV/GPa")
print(f"reduced mass {mu:.4f} electron masses")
print(f"exciton binding energy E_b {E_b:.4f} eV, radius a {a:.2f} angstrom")
print(f"exciton instability P_c {P_c:.3f} GPa, band closure P_0 {P_0:.3f} GPa")
print(f"pressure window P_0-P_c {P_0 - P_c:.3f} GPa")
print("one-species pair state between P_c and P_0:")
eta = k ** 2 * (mu / m_e - mu / m_h) / 2
for fraction in (0.9, 0.75, 0.5, 0.25, 0.0):
    n, e, E = condensate(fraction)
    many_body_gap = np.min(E / 2 + eta) + np.min(E / 2 - eta)
    assert e < 0 and many_body_gap > 0
    print(f" P {pressure_at(fraction * E_b):.3f} GPa, E_g {fraction * E_b:.4f} eV, n a^3 {n:.5f}, "
          f"n {n / a ** 3:.2e} angstrom^-3, many-body gap {many_body_gap * E_b:.4f} eV")

# ---------- direct-gap contrast: two-band mass shrinks with the gap ----------
p2 = 10.0 / HARTREE                      # squared momentum matrix element


def direct_mass(gap, dk_small=1e-4):
    off = np.sqrt(p2) * dk_small
    e = np.linalg.eigvalsh([[gap / 2, off], [off, -gap / 2]])
    return dk_small ** 2 / (2 * (e[1] - e[0] - gap))


for gap_eV in (0.4, 0.2):
    g = gap_eV / HARTREE
    mass = direct_mass(g)
    assert abs(mass / (g / (4 * p2)) - 1) < 2e-3
    ratio = mass / (2 * eps ** 2) / g
    print(f"direct gap {gap_eV} eV (p^2 = 10 eV): mass {mass:.5f}, E_b/E_g {ratio:.5f}")

# ---------- neglected: polar lattice, mass anisotropy, weak screening in a cell ----------
E_b_static = mu / (2 * eps_static ** 2) * HARTREE
print(f"full lattice screening eps {eps_static}: E_b {E_b_static:.4f} eV, P_c {pressure_at(E_b_static):.3f} GPa")

m_t = m_e * (2 + 1 / mass_ratio) / 3     # keeps the mean inverse mass at 1/m_e
m_l = mass_ratio * m_t
u, wu = np.polynomial.legendre.leggauss(40)
u, wu = (u + 1) / 2, wu / 2


def anisotropic_energy(logs):
    b_t, b_l = a_bohr * np.exp(logs)
    kinetic = ((1 / m_t + 1 / m_h) / b_t ** 2 + (1 / m_l + 1 / m_h) / (2 * b_l ** 2)) / 3
    inverse_r = wu @ (1 / np.sqrt(b_t ** 2 * (1 - u ** 2) + b_l ** 2 * u ** 2))
    return (kinetic - inverse_r / eps) * HARTREE * 1e3


E_b_aniso = -minimize(anisotropic_energy, [0.0, 0.0], method='Nelder-Mead').fun / 1e3
print(f"anisotropic valley m_l/m_t {mass_ratio} (m_t {m_t:.3f}, m_l {m_l:.3f}): E_b {E_b_aniso:.4f} eV")

R = (3 * lattice ** 3 / 4 / (4 * pi)) ** (1 / 3)   # sphere of one fcc primitive cell
s = R / a
inside = 1 - np.exp(-2 * s) * (1 + 2 * s + 2 * s ** 2)
inverse_inside = (1 - np.exp(-2 * s) * (1 + 2 * s)) / a
cell_shift = (1 - 1 / eps) * (inverse_inside - inside / R) * BOHR * HARTREE
print(f"lattice parameter {lattice} angstrom, cell sphere radius {R:.2f} angstrom, 1s weight inside {inside:.4f}")
print(f"no screening inside that sphere: first-order shift {cell_shift:.4f} eV (perturbation theory fails here)")

# ---------- neglected: thermal carriers at the threshold gap E_g = E_b ----------
# The Debye formula does not apply at 77 and 300 K, where the screening sphere
# holds far less than one carrier; the screened E_b printed there is not reliable.
for T in (30, 77, 300):
    kT = KB * T / HARTREE
    states_c = 2 * valleys * (m_e * kT / (2 * pi)) ** 1.5
    states_v = 2 * (m_h * kT / (2 * pi)) ** 1.5
    carriers = np.sqrt(states_c * states_v) * np.exp(-E_b / HARTREE / (2 * kT))
    debye = np.sqrt(eps * kT / (8 * pi * carriers))
    left = binding_screened(debye / a_bohr) * E_b
    print(f"T {T} K: carriers {carriers / BOHR ** 3:.2e} angstrom^-3, "
          f"Debye length {debye * BOHR:.3g} angstrom, screened E_b {left:.4f} eV")

# ---------- neglected: electron-hole liquid (units mu = eps = 1) ----------
y, wy = np.polynomial.legendre.leggauss(80)
t = (1 + y) / (1 - y)
dt = 2 * wy / (1 - y) ** 2


def ring_correlation(n, species):
    """Ring-sum correlation energy per volume; species = [(mass, degeneracy)]."""
    mass0, deg0 = species[0]
    kf0 = (6 * pi ** 2 * n / deg0) ** (1 / 3)
    q = 2 * kf0 * t[:, None]
    omega = q * kf0 / mass0 * t[None, :]
    response = 0.0
    for mass, deg in species:
        kf = (6 * pi ** 2 * n / deg) ** (1 / 3)
        z, f = q / (2 * kf), omega * mass / (q * kf)
        logarithm = np.log1p(4 * z / ((1 - z) ** 2 + f ** 2))
        lindhard = 0.5 * (1 + (1 + f ** 2 - z ** 2) / (4 * z) * logarithm
                          - f * (np.arctan((1 + z) / f) + np.arctan((1 - z) / f)))
        response = response + deg * mass * kf / (2 * pi ** 2) * lindhard
    strength = 4 * pi / q ** 2 * response
    measure = (q ** 2 / (2 * pi ** 2) * 2 * kf0 * dt[:, None]
               * q * kf0 / mass0 * dt[None, :] / (2 * pi))
    return np.sum(measure * (np.log1p(strength) - strength))


def gas_correlation(rs):
    n = 3 / (4 * pi * rs ** 3)
    return ring_correlation(n, [(1.0, 2)]) / n


log_slope = (gas_correlation(2e-3) - gas_correlation(1e-3)) / np.log(2)
assert abs(log_slope / ((1 - np.log(2)) / pi ** 2) - 1) < 0.03   # dense-gas limit

liquid = [(m_e / mu, 2 * valleys), (m_h / mu, 2)]


def liquid_energy(rs, correlated):
    """Energy per pair measured from the gap, in units of E_b."""
    n = 3 / (4 * pi * rs ** 3)
    total = 0.0
    for mass, deg in liquid:
        kf = (6 * pi ** 2 * n / deg) ** (1 / 3)
        total += 0.3 * kf ** 2 / mass - 3 * kf / (4 * pi)
    if correlated:
        total += ring_correlation(n, liquid) / n
    return 2 * total


for name, flag in (("Hartree-Fock", False), ("ring sum", True)):
    best = minimize_scalar(liquid_energy, bounds=(0.3, 5.0), args=(flag,), method='bounded')
    limit = -best.fun * E_b
    print(f"electron-hole liquid, {name}: {best.fun:.3f} E_b per pair at r_s {best.x:.2f}, "
          f"threshold gap {limit:.4f} eV, P {pressure_at(limit):.3f} GPa")

print("every check passed")
```

Output:

```
ring: gap 1.0000, pair level -0.4316, binding 1.4316 (model units)
ring at gap = 0.99 binding: conduction electrons 1.000
ring pair translation factor -1.000
exciton binding / E_b: k space 1.00000, real space 0.99990
density slope n a^3/(1-E_g/E_b): numeric 0.03675, formula 0.03673
energy coefficient: numeric -0.01837, formula -0.01836
inputs: m_e 1.0, m_h 10.0 (electron masses), eps 15.0, valleys 3
inputs: gap 0.13 eV at P=0, closing rate 0.11 eV/GPa
reduced mass 0.9091 electron masses
exciton binding energy E_b 0.0550 eV, radius a 8.73 angstrom
exciton instability P_c 0.682 GPa, band closure P_0 1.182 GPa
pressure window P_0-P_c 0.500 GPa
one-species pair state between P_c and P_0:
 P 0.732 GPa, E_g 0.0495 eV, n a^3 0.00387, n 5.81e-06 angstrom^-3, many-body gap 0.0678 eV
 P 0.807 GPa, E_g 0.0412 eV, n a^3 0.01026, n 1.54e-05 angstrom^-3, many-body gap 0.0781 eV
 P 0.932 GPa, E_g 0.0275 eV, n a^3 0.02209, n 3.32e-05 angstrom^-3, many-body gap 0.0878 eV
 P 1.057 GPa, E_g 0.0137 eV, n a^3 0.03506, n 5.27e-05 angstrom^-3, many-body gap 0.0932 eV
 P 1.182 GPa, E_g 0.0000 eV, n a^3 0.04898, n 7.36e-05 angstrom^-3, many-body gap 0.0969 eV
direct gap 0.4 eV (p^2 = 10 eV): mass 0.01000, E_b/E_g 0.00151
direct gap 0.2 eV (p^2 = 10 eV): mass 0.00500, E_b/E_g 0.00151
full lattice screening eps 25.0: E_b 0.0198 eV, P_c 1.002 GPa
anisotropic valley m_l/m_t 3.0 (m_t 0.778, m_l 2.333): E_b 0.0585 eV
lattice parameter 6.3 angstrom, cell sphere radius 2.46 angstrom, 1s weight inside 0.0197
no screening inside that sphere: first-order shift 0.0620 eV (perturbation theory fails here)
T 30 K: carriers 1.86e-10 angstrom^-3, Debye length 758 angstrom, screened E_b 0.0537 eV
T 77 K: carriers 5.05e-07 angstrom^-3, Debye length 23.3 angstrom, screened E_b 0.0234 eV
T 300 K: carriers 8.44e-05 angstrom^-3, Debye length 3.56 angstrom, screened E_b 0.0000 eV
electron-hole liquid, Hartree-Fock: -0.516 E_b per pair at r_s 1.50, threshold gap 0.0284 eV, P 0.924 GPa
electron-hole liquid, ring sum: -1.553 E_b per pair at r_s 1.07, threshold gap 0.0854 eV, P 0.406 GPa
every check passed
```
